# Two-photon amplitude as a single residue of the quadratic response function: verification in Python

```python
# Two-photon amplitude as single residue of the quadratic response (Rydberg units, hbar=1).
# V(t)=sum_j F_j B_j exp(-i w_j t); <A>(2)=1/2 sum_jk F_j F_k <<A;B_j,B_k>> exp(-i(w_j+w_k)t).
# Claim: lim (wb+wc-wf)<<A;B,C>> = -A_0f S_f, with, in exact theory,
#   S_f = sum_{n>0} [Bbar_fn C_n0/(wn-wc) + Cbar_fn B_n0/(wn-wb)],  Bbar = B - B_00,
# and in closed-shell adiabatic TDKS theory (kernels f, g; per-spin density matrix gamma)
#   S_f = -sqrt2 {T[bB;Xf,XC]+T[bB;Yf,YC]+(B<->C)+T[vf;XB,YC]+T[vf;YB,XC]+g nf nB nC/2},
#   T[v;P,Q]=P:(v_vv Q - Q v_oo), bB=B+f nB, vf=f nf; X,Y are Sternheimer orbital responses.
# For F x cos(wt): minimal Floquet gap F^2|S|/4, rate 2 pi (F^2 S/8)^2 lineshape,
#   sigma = 4 pi^3 alpha^2 w^2 S^2 lineshape, defined by rate = sigma flux^2 / 2.
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy import constants as sc

r2 = np.sqrt(2.0)
def com(a, b): return a @ b - b @ a
def close(a, b, tol): return abs(a - b) <= tol * abs(b)

class Model:
    """Order-by-order Liouville equation, solved with the full dense superoperator."""
    def __init__(s, h, gam0, spin, f=None, g=None):
        n = len(h); s.n, s.h, s.gam0, s.spin = n, h, gam0, spin
        s.f = np.zeros((n, n)) if f is None else f
        s.g = np.zeros((n, n, n)) if g is None else g
        cols = []
        for k in range(n * n):
            e = np.zeros(n * n); e[k] = 1.0; e = e.reshape(n, n)
            cols.append((com(h, e) + com(s.pot(e), gam0)).ravel())
        s.L = np.array(cols).T
        s.eig = np.linalg.eigvals(s.L)
    def dens(s, gam): return s.spin * np.diag(gam)
    def pot(s, gam): return np.diag(s.f @ s.dens(gam))
    def solve(s, src, w):
        return np.linalg.solve(w * np.eye(s.n**2) - s.L, src.ravel()).reshape(s.n, s.n)
    def quad(s, A, B, C, wb, wc):
        gB, gC = s.solve(com(B, s.gam0), wb), s.solve(com(C, s.gam0), wc)
        vg = np.diag(np.einsum('stu,t,u->s', s.g, s.dens(gB), s.dens(gC)))
        src = com(B + s.pot(gB), gC) + com(C + s.pot(gC), gB) + com(vg, s.gam0)
        return s.spin * np.trace(A @ s.solve(src, wb + wc))
    def residue(s, A, B, C, wb, target):
        """Contour integral in wc around target-wb, radius 1/4 of the nearest other pole."""
        wc0 = target - wb
        dist = [abs(wc0 - l) for l in s.eig] + [abs(target - l) for l in s.eig if abs(target - l) > 1e-8]
        z = 0.25 * min(dist) * np.exp(2j * np.pi * np.arange(32) / 32)
        return np.mean([s.quad(A, B, C, wb, wc0 + q) * q for q in z])

def realtime_vs_quad(m, vfun, A, B, C, w1, w2, eta=0.1, F=0.002):
    n0 = m.dens(m.gam0).real; v0 = vfun(n0)
    def run(a):
        def rhs(t, y):
            d = y.reshape(m.n, m.n)
            H = m.h + np.diag(vfun(n0 + m.dens(d).real) - v0) \
                + a * np.exp(eta * t) * (B * np.cos(w1 * t) + C * np.cos(w2 * t))
            return (-1j * com(H, m.gam0 + d)).ravel()
        y = solve_ivp(rhs, (-24 / eta, 0), np.zeros(m.n**2, complex), method='DOP853',
                      rtol=1e-10, atol=1e-14, max_step=2.0).y[:, -1]
        return (m.spin * np.trace(A @ y.reshape(m.n, m.n))).real
    even = lambda a: (run(a) + run(-a)) / a**2
    num = (4 * even(F) - even(2 * F)) / 3
    cs = [(O, sg * w + 1j * eta) for O, w in ((B, w1), (C, w2)) for sg in (1, -1)]
    return num, 0.25 * sum(m.quad(A, P, Q, p, q) for P, p in cs for Q, q in cs).real

def sos_terms(w, B, C, f, wb, wc):
    I = np.eye(len(w)); Bb, Cb = B - B[0, 0] * I, C - C[0, 0] * I
    return [Bb[f, n] * C[n, 0] / (w[n] - wc) + Cb[f, n] * B[n, 0] / (w[n] - wb) for n in range(1, len(w))]

class KS(Model):
    """Closed shell: Sternheimer first order, Casida eigenvectors, residue formula."""
    def __init__(s, h, nocc, f, g):
        e, c = np.linalg.eigh(h)
        s.eo, s.Co, Cv = e[:nocc], c[:, :nocc], c[:, nocc:]
        super().__init__(h, s.Co @ s.Co.T, 2, f, g)
        D = (e[nocc:, None] - s.eo[None, :]).ravel()
        Phi = np.einsum('sa,si->sai', Cv, s.Co).reshape(s.n, -1)
        sq = np.sqrt(D)
        o2, V = np.linalg.eigh(sq[:, None] * (np.diag(D) + 4 * Phi.T @ f @ Phi) * sq[None, :])
        s.Om, s.Delta, s.states = np.sqrt(o2), D, []
        for k, om in enumerate(s.Om):
            p, q = sq * V[:, k] / np.sqrt(om), np.sqrt(om) * V[:, k] / sq
            X, Y = [Cv @ z.reshape(-1, nocc) for z in ((p + q) / 2, (p - q) / 2)]
            nf = s.n1(X, Y)
            s.states.append((X, Y, nf, np.diag(f @ nf)))
    def n1(s, X, Y): return 2 * np.sum(s.Co * (X + Y), axis=1)
    def stern_bare(s, b, w):
        I = np.eye(s.n); Pc = I - s.gam0
        return [np.array([np.linalg.solve(Pc @ (s.h - (e + sg * w) * I) @ Pc + s.gam0, -Pc @ b @ s.Co[:, i])
                          for i, e in enumerate(s.eo)]).T for sg in (1, -1)]
    def stern(s, B, w):
        chi0 = np.array([s.n1(*s.stern_bare(np.diag(u), w)) for u in np.eye(s.n)]).T
        nB = np.linalg.solve(np.eye(s.n) - chi0 @ s.f, s.n1(*s.stern_bare(B, w)))
        b = B + np.diag(s.f @ nB)
        X, Y = s.stern_bare(b, w)
        return X, Y, nB, b
    def T(s, v, P, Q): return np.sum(P * (v @ Q)) - np.sum(P * (Q @ (s.Co.T @ v @ s.Co)))
    def parts(s, zf, zb, zc):
        Xf, Yf, nf, vf = zf; XB, YB, nB, bB = zb; XC, YC, nC, bC = zc
        p1 = s.T(bB, Xf, XC) + s.T(bB, Yf, YC) + s.T(bC, Xf, XB) + s.T(bC, Yf, YB)
        p2 = s.T(vf, XB, YC) + s.T(vf, YB, XC)
        p3 = 0.5 * np.einsum('stu,s,t,u->', s.g, nf, nB, nC)
        return -r2 * np.array([p1, p2, p3])
    def amp(s, k, B, C, wb):
        return s.parts(s.states[k], s.stern(B, wb), s.stern(C, s.Om[k] - wb))
    def mom(s, A, k): return r2 * np.sum(s.Co * (A @ (s.states[k][0] + s.states[k][1])))

# ---- exact theory: five levels, complex Hermitian operators
rng = np.random.default_rng(7)
def herm(n):
    a = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n)); return (a + a.conj().T) / 2
w5 = np.array([0, 0.30, 0.42, 0.55, 0.80]); A5, B5, C5 = herm(5), herm(5), herm(5)
m5 = Model(np.diag(w5), np.diag([1.0, 0, 0, 0, 0]), 1)
num, ana = realtime_vs_quad(m5, lambda n: 0 * n, A5, B5, C5, 0.11, 0.17)
assert close(num, ana, 2e-4)
print(f"5-level twice 2nd-order signal/F^2: real time {num:.5f}, hierarchy {ana:.5f} Ry^-2")
wb, err = 0.09, 0.0
for f in range(1, 5):
    wc = w5[f] - wb; S = sum(sos_terms(w5, B5, C5, f, wb, wc)); R = m5.residue(A5, B5, C5, wb, w5[f])
    err = max(err, abs(R + A5[0, f] * S) / abs(R))
    full = lambda c: sum(B5[f, n] * C5[n, 0] / (w5[n] - c) + C5[f, n] * B5[n, 0] / (w5[n] - wb) for n in range(5))
    assert close(full(wc), S, 1e-12)
    assert not close(full(wc + 0.02), sum(sos_terms(w5, B5, C5, f, wb, wc + 0.02)), 1e-4)
assert err < 1e-9
app = max(abs(m5.residue(A5, B5, C5, wb, w5[a] - w5[b])) for a, b in ((2, 1), (3, 1), (4, 1), (4, 2)))
assert app < 1e-9
print(f"5-level residue vs SOS, max rel. error {err:.1e}; apparent-pole residue {app:.1e} Ry^-1")

# ---- adiabatic TDKS: four sites, four electrons, nonlinear potential
U4, kap, W4 = 0.2, 0.05, 0.05 * (np.eye(4, k=1) + np.eye(4, k=-1))
def v4(n): return U4 * n / 2 + W4 @ n - 4 / 3 * kap * n**(1 / 3)
def build4(t23):
    h0 = np.diag([-0.05, 0.03, -0.02, 0.06])
    for a, b, t in ((0, 1, 0.2), (1, 2, t23), (2, 3, 0.2), (0, 2, 0.03)):
        h0[a, b] = h0[b, a] = -t
    n = np.ones(4)
    for _ in range(400):
        c = np.linalg.eigh(h0 + np.diag(v4(n)))[1][:, :2]
        res = 2 * np.sum(c**2, axis=1) - n; n = n + 0.3 * res
    assert np.max(abs(res)) < 1e-12
    g = np.zeros((4, 4, 4)); i = np.arange(4); g[i, i, i] = 8 / 27 * kap * n**(-5 / 3)
    return KS(h0 + np.diag(v4(n)), 2, np.diag(U4 / 2 - 4 / 9 * kap * n**(-2 / 3)) + W4, g)
x4, y4, q4 = np.diag([-3.0, -1, 1, 3]), np.diag([0, 1.5, 0, 1.5]), np.diag([9.0, 1, 1, 9])
k4 = build4(0.15)
num, ana = realtime_vs_quad(k4, v4, x4, x4, y4, 0.12, 0.21)
assert close(num, ana, 2e-4)
print(f"4-site twice 2nd-order <x>/F^2: real time {num:.5f}, hierarchy {ana:.5f} bohr^3/Ry^2")
print("4-site Omega_n (Ry):", " ".join(f"{o:.5f}" for o in k4.Om))
for k in range(4):
    assert min(abs(k4.eig - k4.Om[k])) < 1e-10
    p = k4.amp(k, x4, y4, 0.12)
    Sx, Sq = [(-k4.residue(A, x4, y4, 0.12, k4.Om[k]) / k4.mom(A, k)).real for A in (x4, q4)]
    assert close(Sx, p.sum(), 1e-7) and close(Sq, p.sum(), 1e-7)
    assert not close(p[0] + p[1], Sx, 1e-6)
    sg = np.sign(k4.mom(x4, k))
    print(f"4-site S_xy f={k+1}, wb=0.12 Ry: formula {sg*p.sum():.5f}, contour {sg*Sx:.5f} bohr^2/Ry")
def mismatch(t): o = build4(t).Om; return o[3] - 2 * o[0]
tt = brentq(mismatch, 0.02, 0.4, xtol=1e-14); kt = build4(tt); o1 = kt.Om[0]
G = kt.parts(kt.states[3], kt.states[0], kt.states[0]).sum()
lim = G * kt.mom(x4, 0) * kt.mom(y4, 0) / 2
dl = 1e-4
prod = np.mean([-d * d * kt.amp(3, x4, y4, o1 + d).sum() for d in (dl, -dl)])
assert abs(G) > 1e-5 and close(prod, lim, 1e-3)
assert close(-kt.residue(x4, x4, y4, o1 + 2e-3, kt.Om[3]).real / kt.mom(x4, 3), kt.amp(3, x4, y4, o1 + 2e-3).sum(), 1e-6)
print(f"tuned t23 {tt:.5f} Ry: Omega_1 {o1:.5f} Ry, Omega_4 {kt.Om[3]:.5f} Ry, |G| {abs(G):.5f} Ry")
print(f"double pole |delta^2 S|: numerical {abs(prod):.6f}, from G {abs(lim):.6f} bohr^2 Ry")

# ---- worked example: asymmetric Hubbard dimer, two electrons, singlets
t, u, d = 0.1, 0.1, 4.0
mp.mp.dps = 30
def dimer(U):
    H = np.array([[U - 2 * u, -r2 * t, 0], [-r2 * t, 0, -r2 * t], [0, -r2 * t, U + 2 * u]])
    e, c = np.linalg.eigh(H); xs = d / 2 * np.diag([-2.0, 0, 2])
    for j in (1, 2):
        if c[:, j] @ xs @ c[:, 0] < 0: c[:, j] *= -1
    def E0(z):
        h = -mp.sqrt(2) * mp.mpf(t)
        ev = mp.eigsy(mp.matrix([[U - 2 * z, h, 0], [h, 0, h], [0, h, U + 2 * z]]), eigvals_only=True)
        return min(ev[i] for i in range(3))
    D, chi, chi2 = [float(mp.diff(E0, mp.mpf(u), j)) for j in (1, 2, 3)]
    us = -t * D / np.sqrt(4 - D * D)
    fk = -4 * t / (4 - D * D)**1.5 - 1 / chi
    gk = -12 * t * D / (4 - D * D)**2.5 + chi2 / chi**3
    sg = np.array([-1.0, 1.0])
    ks = KS(np.array([[-us, -t], [-t, us]]), 1, fk * np.outer(sg, sg), gk * np.einsum('s,t,u->stu', sg, sg, sg))
    return e - e[0], c.T @ xs @ c, ks, d / 2 * np.diag(sg), (D, chi, chi2, us, fk, gk)
U = 0.1
w, x, ks, xk, (D, chi, chi2, us, fk, gk) = dimer(U)
ex = Model(np.diag(w), np.diag([1.0, 0, 0]), 1)
print(f"dimer: t {t} Ry, U {U} Ry, u {u} Ry, d {d} bohr")
print(f"exact w1 {w[1]:.5f} Ry, w2 {w[2]:.5f} Ry")
print(f"x00 {x[0,0]:.5f}, x11 {x[1,1]:.5f}, x22 {x[2,2]:.5f} bohr")
print(f"x01 {x[0,1]:.5f}, x02 {x[0,2]:.5f}, x12 {x[1,2]:.5f} bohr")

def floquet(om, F, f=None, width=0.0, K=6):
    ks_ = np.arange(-K, K + 1); N = len(ks_)
    M = np.kron(np.eye(N), np.diag(w)) + np.kron(np.diag(ks_ * om), np.eye(3)) \
        + np.kron(np.eye(N, k=1) + np.eye(N, k=-1), F * x / 2)
    if width == 0.0: ev = np.linalg.eigvalsh(M)
    else:
        M = M.astype(complex); j = 3 * (K - 2) + f; M[j, j] -= 0.5j * width
        ev = np.linalg.eigvals(M)
    return ev[np.argsort(abs(ev))]
Ry, a0 = sc.physical_constants['Rydberg constant times hc in J'][0], sc.physical_constants['Bohr radius'][0]
Gam = 0.01; gl = 2 / (np.pi * Gam); toGM = (100 * a0)**4 * sc.hbar / Ry / 1e-50
def sigma(om, S): return 4 * np.pi**3 * sc.alpha**2 * om**2 * S**2 * gl
print(f"Lorentzian FWHM {Gam} Ry, peak {gl:.4f} 1/Ry; 1 bohr^4/Ry = {toGM:.5f} GM")
Sex, F = {}, 1e-4
for f in (1, 2):
    om = w[f] / 2; tm = sos_terms(w, x, x, f, om, om); S = Sex[f] = sum(tm)
    R = ex.residue(x, x, x, om, w[f]).real
    assert close(R, -x[0, f] * S, 1e-9)
    def gap2(y):
        ev = floquet(om + y * F * F, F); return ((ev[1] - ev[0]) / F**2)**2
    gap = np.sqrt(minimize_scalar(gap2, bounds=(-2000, 2000), method='bounded', options={'xatol': 1e-6}).fun) * F**2
    assert close(gap, F * F * abs(S) / 4, 1e-3)
    rate = -2 * floquet(om, 2 * F, f, Gam)[0].imag; gold = 2 * np.pi * ((2 * F)**2 * S / 8)**2 * gl
    assert close(rate, gold, 5e-3)
    E0 = 1e8
    rSI = 2 * np.pi / sc.hbar * ((sc.e * E0)**2 * S * a0**2 / Ry / 8)**2 * gl / Ry
    flux = sc.epsilon_0 * sc.c * E0**2 / 2 / (om * Ry)
    assert close(2 * rSI / flux**2 * 1e58, sigma(om, S) * toGM, 1e-7)
    print(f"f={f}: photon {om:.5f} Ry; SOS terms n=1 {tm[0]:.4f}, n=2 {tm[1]:.4f} bohr^2/Ry")
    print(f"f={f}: S {S:.4f} bohr^2/Ry; contour residue {R:.4f} bohr^3/Ry; -res/x0f {-R/x[0,f]:.4f} bohr^2/Ry")
    print(f"f={f}: F {F:.0e} Ry/bohr: Floquet gap {gap:.5e}, F^2|S|/4 {F*F*abs(S)/4:.5e} Ry")
    print(f"f={f}: F {2*F:.0e} Ry/bohr: Floquet rate {rate:.4e}, golden rule {gold:.4e} Ry")
    print(f"f={f}: peak sigma {sigma(om,S):.4f} bohr^4/Ry = {sigma(om,S)*toGM:.3f} GM")

stat = chi2 * (d / 2)**3
assert close(ex.quad(x, x, x, 1e-4, 1e-4), stat, 1e-5) and close(ks.quad(xk, xk, xk, 1e-4, 1e-4), stat, 1e-5)
print(f"D=E' {D:.5f}, E'' {chi:.4f} 1/Ry, E''' {chi2:.4f} 1/Ry^2")
print(f"static <<x;x,x>> {stat:.3f} bohr^3/Ry^2 (exact and adiabatic agree)")
print(f"u_s {us:.5f} Ry, KS gap {ks.Delta[0]:.5f} Ry, f {fk:.6f} Ry, g {gk:.6f} Ry")
sg = np.sign(ks.mom(xk, 0)); Om = ks.Om[0]; p = sg * ks.amp(0, xk, xk, Om / 2)
Rk = ks.residue(xk, xk, xk, Om / 2, Om).real
assert close(Rk, -sg * ks.mom(xk, 0) * p.sum(), 1e-9)
print(f"adiabatic Omega {Om:.5f} Ry, photon {Om/2:.5f} Ry, x01 {sg*ks.mom(xk,0):.5f} bohr")
print(f"adiabatic S parts: b {p[0]:.4f}, vf {p[1]:.4f}, g {p[2]:.4f} bohr^2/Ry")
print(f"adiabatic S1 {p.sum():.4f} bohr^2/Ry; contour residue {Rk:.4f} bohr^3/Ry; ratio to exact S1 {p.sum()/Sex[1]:.4f}")
print(f"adiabatic peak sigma {sigma(Om/2,p.sum()):.4f} bohr^4/Ry = {sigma(Om/2,p.sum())*toGM:.3f} GM")
R2 = abs(ks.residue(xk, xk, xk, w[2] / 2, w[2]))
assert R2 < 1e-9 and abs(x[0, 2] * Sex[2]) > 1.0
print(f"adiabatic residue at w2: {R2:.1e} bohr^3/Ry")
for Us in (0.0, 0.05, 0.1, 0.2):
    w_, x_, k_, xk_, _ = dimer(Us)
    Se = sum(sos_terms(w_, x_, x_, 1, w_[1] / 2, w_[1] / 2))
    Sa = np.sign(k_.mom(xk_, 0)) * k_.amp(0, xk_, xk_, k_.Om[0] / 2).sum()
    if Us == 0.0:
        assert close(Sa, Se, 1e-8) and close(k_.Om[0], w_[1], 1e-10) and abs(x_[0, 2]) < 1e-12
    print(f"U {Us:.2f} Ry: w1 {w_[1]:.5f}, Omega {k_.Om[0]:.5f} Ry; S1 exact {Se:.4f}, adiabatic {Sa:.4f} bohr^2/Ry")
print("all tests passed")
```

It prints:

```
5-level twice 2nd-order signal/F^2: real time -54.01657, hierarchy -54.01658 Ry^-2
5-level residue vs SOS, max rel. error 8.0e-16; apparent-pole residue 6.5e-16 Ry^-1
4-site twice 2nd-order <x>/F^2: real time 150.64647, hierarchy 150.64648 bohr^3/Ry^2
4-site Omega_n (Ry): 0.29855 0.43096 0.48459 0.58948
4-site S_xy f=1, wb=0.12 Ry: formula 5.82416, contour 5.82416 bohr^2/Ry
4-site S_xy f=2, wb=0.12 Ry: formula -139.31033, contour -139.31033 bohr^2/Ry
4-site S_xy f=3, wb=0.12 Ry: formula -11.90829, contour -11.90829 bohr^2/Ry
4-site S_xy f=4, wb=0.12 Ry: formula 17.79280, contour 17.79280 bohr^2/Ry
tuned t23 0.15329 Ry: Omega_1 0.29693 Ry, Omega_4 0.59386 Ry, |G| 0.00171 Ry
double pole |delta^2 S|: numerical 0.002000, from G 0.002000 bohr^2 Ry
dimer: t 0.1 Ry, U 0.1 Ry, u 0.1 Ry, d 4.0 bohr
exact w1 0.26565 Ry, w2 0.57675 Ry
x00 -2.23619, x11 -0.99731, x22 3.23350 bohr
x01 2.19394, x02 0.24114, x12 1.70386 bohr
Lorentzian FWHM 0.01 Ry, peak 63.6620 1/Ry; 1 bohr^4/Ry = 3.79358 GM
f=1: photon 0.13282 Ry; SOS terms n=1 40.9269, n=2 1.8510 bohr^2/Ry
f=1: S 42.7780 bohr^2/Ry; contour residue -93.8523 bohr^3/Ry; -res/x0f 42.7780 bohr^2/Ry
f=1: F 1e-04 Ry/bohr: Floquet gap 1.06945e-07, F^2|S|/4 1.06945e-07 Ry
f=1: F 2e-04 Ry/bohr: Floquet rate 1.8300e-11, golden rule 1.8300e-11 Ry
f=1: peak sigma 13.5741 bohr^4/Ry = 51.495 GM
f=2: photon 0.28838 Ry; SOS terms n=1 -328.9289, n=2 9.1474 bohr^2/Ry
f=2: S -319.7815 bohr^2/Ry; contour residue 77.1111 bohr^3/Ry; -res/x0f -319.7815 bohr^2/Ry
f=2: F 1e-04 Ry/bohr: Floquet gap 7.99424e-07, F^2|S|/4 7.99454e-07 Ry
f=2: F 2e-04 Ry/bohr: Floquet rate 1.0223e-09, golden rule 1.0226e-09 Ry
f=2: peak sigma 3575.5879 bohr^4/Ry = 13564.290 GM
D=E' -1.11810, E'' -9.1101 1/Ry, E''' 72.9188 1/Ry^2
static <<x;x,x>> 583.351 bohr^3/Ry^2 (exact and adiabatic agree)
u_s 0.06743 Ry, KS gap 0.24122 Ry, f 0.022049 Ry, g 0.010557 Ry
adiabatic Omega 0.26983 Ry, photon 0.13492 Ry, x01 2.21730 bohr
adiabatic S parts: b 52.1391, vf -4.0309, g -6.9076 bohr^2/Ry
adiabatic S1 41.2007 bohr^2/Ry; contour residue -91.3544 bohr^3/Ry; ratio to exact S1 0.9631
adiabatic peak sigma 12.9916 bohr^4/Ry = 49.285 GM
adiabatic residue at w2: 1.9e-15 bohr^3/Ry
U 0.00 Ry: w1 0.28284, Omega 0.28284 Ry; S1 exact 80.0000, adiabatic 80.0000 bohr^2/Ry
U 0.05 Ry: w1 0.27202, Omega 0.27308 Ry; S1 exact 65.0281, adiabatic 64.6892 bohr^2/Ry
U 0.10 Ry: w1 0.26565, Omega 0.26983 Ry; S1 exact 42.7780, adiabatic 41.2007 bohr^2/Ry
U 0.20 Ry: w1 0.27138, Omega 0.28870 Ry; S1 exact -9.7283, adiabatic -16.4258 bohr^2/Ry
all tests passed
```
